# Dopant build-up in a continuously replenished Czochralski melt

## The situation

A crystal is pulled from a doped melt while solid feed drops into the crucible and keeps the melt volume constant. Suppose that the melt starts with the composition of the feed. If the crystal takes up dopant less readily than host material, the feed at first brings in more dopant than the crystal removes, and the melt becomes richer. The enrichment raises the uptake of the crystal until supply and removal balance. Two questions follow: at what concentration does this happen, and how much crystal must be grown first?

Let $C_L$ be the number of dopant atoms per volume of melt, $C_s$ the number per volume of crystal at the place where it is freezing, and $C_f$ the number per volume of solid feed. The segregation coefficient is $k=C_s/C_L$. With melt volume $V_m$, grown crystal volume $V$ and initial melt concentration $C_{L0}$, the result is

$$C_L(V)=\frac{C_f}{k}+\left(C_{L0}-\frac{C_f}{k}\right)e^{-V/V^*},\qquad V^*=\frac{V_m}{k}. \tag{1}$$

The limit $C_f/k$ belongs to the melt. The crystal, with $C_s=kC_L$, tends to $C_f$: in the long run it has the composition of its feed.

Both derivations below assume that the melt is well mixed, that $k$ is constant, that dopant leaves the melt only through the crystal, and that it does not move once frozen in. The dopant is dilute, so it does not affect the densities. Feed and crystal have the same solid density $\rho_s$, with their volumes referred to the same temperature; the melt has density $\rho_L$, and $r=\rho_s/\rho_L$.

## First derivation: balance on the melt

Growing a crystal volume $dV$ removes the mass $\rho_s\,dV$. At constant liquid density, constant melt volume means constant melt mass, so the feed must supply the same mass. Its solid density is also $\rho_s$, so its solid volume is $dV$. The density change on freezing therefore does not enter the supply: the feed brings $C_f\,dV$ dopant atoms, whatever the value of $r$.

The crystal removes $C_s\,dV=kC_L\,dV$ atoms. The melt contains $V_mC_L$ atoms, and $V_m$ is constant, so

$$V_m\frac{dC_L}{dV}=C_f-kC_L. \tag{2}$$

The right side vanishes at $C_L=C_f/k$. Define the deviation $\Delta=C_L-C_f/k$. Then $C_f-kC_L=-k\Delta$ and $d\Delta/dV=dC_L/dV$, which gives

$$\frac{d\Delta}{dV}=-\frac{k}{V_m}\Delta,\qquad \Delta(V)=\Delta(0)\,e^{-kV/V_m}.$$

Inserting $\Delta(0)=C_{L0}-C_f/k$ gives equation (1). The deviation decays for every $k>0$. For $k>1$ the limit lies below $C_f$, but it is approached in the same way.

Time does not appear in (2). A varying growth rate changes when a given volume is reached, but not the concentration at that volume, as long as $k$ itself does not depend on the rate. For a crystal of constant cross-section $A$, the corresponding length is $V^*/A$.

Multiplying (1) by $k$ gives the crystal profile

$$C_s(V)=C_f+(kC_{L0}-C_f)e^{-V/V^*}. \tag{3}$$

Early in the run, for $V\ll V^*$, the exponential is approximately $1-kV/V_m$, and (1) becomes

$$C_L\approx C_{L0}+(C_f-kC_{L0})\frac{V}{V_m}.$$

When $k$ is very small and the melt starts far below its limit, so that $kC_{L0}\ll C_f$, it thus accumulates nearly all the dopant supplied to it as long as $V\ll V^*$, which can be a long stretch of growth. The limit $C_f/k$ is then high and correspondingly far away.

## Second derivation: the fate of individual atoms

Now let the feed arrive as separate pellets. After each crystal volume $h$ has grown, one pellet of solid volume $h$ restores the melt to $V_m$. Between pellets the melt shrinks. When a volume $u$ has grown since the last pellet, the lost mass $\rho_su$ corresponds to a liquid volume $ru$, so the melt volume is $V_m-ru$.

If the melt then holds $N$ atoms, the next slice takes $k[N/(V_m-ru)]\,du$ of them. Because the melt is well mixed, each atom has the same chance of being taken, namely $k\,du/(V_m-ru)$. The probability $S(u)$ that an atom is still in the melt therefore obeys

$$\frac{dS}{du}=-\frac{k}{V_m-ru}\,S,\qquad S(0)=1.$$

Since $\int_0^u du'/(V_m-ru')=-(1/r)\ln(1-ru/V_m)$, the probability of surviving one full interval is

$$q=S(h)=\left(1-\frac{rh}{V_m}\right)^{k/r}. \tag{4}$$

Let $N_j$ be the expected number of atoms just after pellet $j$. A fraction $q$ of the previous stock survives and the pellet adds $C_fh$:

$$N_j=qN_{j-1}+C_fh.$$

Applying this repeatedly gives the surviving part of the original stock plus the surviving part of every pellet:

$$N_j=q^jN_0+C_fh\,(1+q+\dots+q^{j-1})=q^jN_0+C_fh\,\frac{1-q^j}{1-q}. \tag{5}$$

Make the pellets small while keeping $V=jh$ fixed. From (4),

$$\ln q=\frac{k}{r}\ln\left(1-\frac{rh}{V_m}\right)=-\frac{kh}{V_m}+O(h^2).$$

There are $j=V/h$ intervals, so $j\ln q\to-kV/V_m$ and $q^j\to e^{-kV/V_m}$. Also $1-q=kh/V_m+O(h^2)$, so $C_fh/(1-q)\to C_fV_m/k$. Equation (5) becomes

$$N(V)=N_0e^{-kV/V_m}+\frac{C_fV_m}{k}\left(1-e^{-kV/V_m}\right).$$

Division by $V_m$, with $N_0=V_mC_{L0}$, gives (1) again.

This route gives $V^*$ a direct meaning. For continuous feed, an atom survives a grown volume $V$ with probability $e^{-kV/V_m}$. The mean volume grown before it is taken is the integral of this probability,

$$\int_0^\infty e^{-kV/V_m}dV=\frac{V_m}{k}=V^*.$$

In the steady state the melt holds the supply per grown volume, $C_f$, multiplied by the mean wait $V^*$. That is $C_fV_m/k$ atoms, or a concentration $C_f/k$.

Pellets of finite size leave a ripple. Put $x=rh/V_m$ and $\kappa=k/r$. Expanding (4) to second order gives

$$1-q=\kappa x\left[1+\frac{1-\kappa}{2}x+O(x^2)\right].$$

The steady concentration just after a pellet is $C_fh/[V_m(1-q)]$. Since $h/V_m=x/r$ and $r\kappa=k$, this is $(C_f/k)[1-(1-\kappa)x/2]$ to first order in $x$. Just before the next pellet, the stock has fallen by the factor $q=(1-x)^\kappa$ and the volume by $1-x$. The concentration has thus changed by the factor $(1-x)^{\kappa-1}\approx1+(1-\kappa)x$, which brings it to $(C_f/k)[1+(1-\kappa)x/2]$. The ripple is centred on $C_f/k$ to this order. In the steady state the crystal takes up exactly $C_fh$ atoms per interval, so its average over an interval is $C_f$ for any pellet size that leaves some melt.

## What each derivation assumes

The first derivation assumes continuous feed, but its balance does not need a constant $k$. Suppose that the crystal concentration is some increasing function $C_s=F(C_L)$. Then

$$V_m\frac{dC_L}{dV}=C_f-F(C_L).$$

If $F(C_\infty)=C_f$ has a solution, the crystal still tends to $C_f$. If the slope $F'(C_\infty)$ is positive there, then near the limit $F(C_L)\approx C_f+F'(C_\infty)(C_L-C_\infty)$, and the final approach is exponential with scale $V_m/F'(C_\infty)$. The melt limit and the scale are then no longer given by one number $k$.

The second derivation does need a $k$ that is independent of the dopant concentration, because each atom's chance of being taken must not depend on how many others are present. In return it handles separate pellets and identifies $V^*$ as a mean waiting volume.

Both use good mixing, the first by assigning one concentration to the melt and the second by giving every atom an equal chance. Overall conservation says more about the steady state: if all dopant leaves through the crystal, the crystal must carry away $C_f$ per unit volume, however poor the mixing. For a flat interface with the same $k$ everywhere, the melt next to it must then have the average concentration $C_f/k$, although the rest of the melt may differ. On a real interface, facets can have a different $k$ from the rest, and then conservation fixes only the average of $C_s$ over the cross-section.

Two conventions affect the numbers. If segregation is stated as a ratio $\kappa$ of dopant contents per mass, then

$$\kappa=\frac{C_s/\rho_s}{C_L/\rho_L}=\frac{k}{r},\qquad k=r\kappa.$$

If the feed is liquid, with $C_f^L$ atoms per liquid volume, replacing the mass $\rho_s\,dV$ takes a liquid volume $r\,dV$. The supply is $rC_f^L\,dV$, and the melt limit becomes $rC_f^L/k$.

## The starting charge

If the crucible is first filled with melted feed, the same atoms occupy a different volume. One unit of solid volume becomes $r$ units of liquid volume, so $C_{L0}=C_f/r$. The first crystal then has $C_s=(k/r)C_f$, and there is no transient only if $k=r$.

The transient can be removed for any $k$ by preparing the melt at $C_{L0}=C_f/k$. The number of atoms to be added is $V_m(C_f/k-C_{L0})$ when this is positive. The same number measures the dopant missing from the crystal if nothing is added, since (3) gives

$$\int_0^\infty(C_f-C_s)\,dV=(C_f-kC_{L0})V^*=V_m\left(\frac{C_f}{k}-C_{L0}\right).$$

Without this addition, the deviation of $C_s$ from $C_f$, as a fraction of $C_f$, is $|1-kC_{L0}/C_f|e^{-V/V^*}$. It falls to $\varepsilon$, if it starts above $\varepsilon$, at

$$V_\varepsilon=V^*\ln\frac{|1-kC_{L0}/C_f|}{\varepsilon}. \tag{6}$$

## Example: sulfur in indium phosphide

InP is denser as a liquid than as a solid, so here $r$ differs visibly from one. Rough densities of 4.80 and 5.05 g/cm³ give $r=0.950$. Take $V_m=200$ cm³, about 1.0 kg of melt, with $k=0.50$ and $C_f=2.00\times10^{18}$ cm⁻³. The crystal diameter is 7.5 cm, so $A=44.2$ cm², and the growth rate is 1 cm/h. These are rough or round values. Then

$$V^*=\frac{200}{0.50}=400\ \text{cm}^3,\qquad \frac{V^*}{A}=\frac{400}{44.2}=9.05\ \text{cm},$$

and the melt limit is $2.00/0.50=4.00$, in units of $10^{18}$ cm⁻³. A charge of melted feed starts at $2.00/0.950=2.10$ in the same units. The crystal follows:

| $V/V^*$ | length (cm) | $C_s$ ($10^{18}$ cm⁻³) |
|---|---|---|
| 0 | 0 | 1.05 |
| 1 | 9.05 | 1.65 |
| 2 | 18.1 | 1.87 |
| 3 | 27.2 | 1.95 |

The initial shortfall is 47.4% of $C_f$. By (6), coming within 5% takes $400\ln(0.474/0.05)=900$ cm³, or 20.4 cm of crystal. Preloading avoids this at the cost of $200\times(4.000-2.104)\times10^{18}=3.79\times10^{20}$ atoms, which is 20 mg of sulfur.

## When replenishment is incomplete

Let only a fraction $f$ of the lost mass be replaced. The melt volume $V_\ell$ then obeys $dV_\ell/dV=-r(1-f)$, and the atom balance is $d(V_\ell C_L)/dV=fC_f-kC_L$. Expanding the product and moving the volume term to the right gives

$$V_\ell\frac{dC_L}{dV}=fC_f-[k-r(1-f)]C_L. \tag{7}$$

For $k>r(1-f)$ the melt moves towards $fC_f/[k-r(1-f)]$, but if $k$ is only slightly larger than $r(1-f)$, the shrinking melt is nearly used up before it comes close to this value. In the example, a feed shortage of 1% raises $C_s$ at $V=3V^*$ by 0.97% relative to full replenishment. By then the melt has lost 11.4 cm³.

With no feed, $f=0$, and (7) becomes $V_\ell\,dC_L/dV=(r-k)C_L$. Substituting $dV=-dV_\ell/r$ gives $d\ln C_L=(k/r-1)\,d\ln V_\ell$, hence

$$C_s=kC_{L0}\left(\frac{V_\ell}{V_m}\right)^{k/r-1}.$$

This is ordinary batch growth. From the same starting melt, with 80% of the charge frozen, it gives $1.052\times0.2^{-0.474}=2.26$, in units of $10^{18}$ cm⁻³, and for $k<r$ the value continues to rise as the melt runs out. At the same grown volume, 168 cm³, the replenished crystal has reached 1.38. Replenishment has replaced a rise that is unbounded within the model (in a real melt it lasts only as long as the dopant stays dilute and $k$ constant) by an approach to a limit, but without preloading this crystal is still far from that limit.

## The model beside a real melt

The replenished InP crucible is a hypothetical example. A real melt is not uniform up to the interface. Rejected dopant collects in a layer of thickness $\delta$, where transport is by diffusion with coefficient $D$. At growth rate $v$, mass conservation makes the liquid approach the interface at speed $rv$. With $z$ measured into the melt, the steady flux towards the crystal satisfies

$$rvC+D\frac{dC}{dz}=vC_s.$$

Its solution with $C(0)=C_s/k$ is

$$C(z)=\frac{C_s}{r}+\left(\frac{C_s}{k}-\frac{C_s}{r}\right)e^{-rvz/D}.$$

Setting $C(\delta)=C_L$, the bulk value, gives

$$k_{\rm eff}=\frac{C_s}{C_L}=\frac{k}{k/r+(1-k/r)e^{-rv\delta/D}}.$$

This replaces $k$ in (1). Rough values $\delta=0.02$ cm and $D=5\times10^{-5}$ cm²/s give $k_{\rm eff}=0.525$. The scale $V^*$ falls from 400 to 381 cm³ and the bulk melt limit from 4.00 to 3.81, in units of $10^{18}$ cm⁻³, while the crystal limit remains $C_f$. Since $k_{\rm eff}$ depends on $v$, the independence from growth rate is now only approximate, and the local crystal limit $C_f$ holds only for steady growth. If $v$ swings by ±80% with a period of about 6 h, the late crystal varies between about 1.90 and 2.04 in the same units; only its average over the grown volume is $C_f$.

Slow mixing on the scale of the crucible can be estimated with two equal zones, the outer one fed and the inner one feeding the crystal. If half the melt is exchanged in 600 s, the inner melt departs from (1) by at most 0.87% over the first $4V^*$. In the steady state the outer melt is 3.1% more dilute than the inner one, which still tends to $C_f/k$. The exchange time is an assumed value and both figures depend strongly on it: for 3600 s they become 4.1% and 14%.

Evaporation is different, because it changes the crystal limit. Let the free melt surface $A_{\rm free}$ lose $hA_{\rm free}C_L$ atoms per time, where $h$ now denotes a loss velocity. If the crystal grows by volume $Q$ per time, the loss per grown volume is $eC_L$ with $e=hA_{\rm free}/Q$. The melt limit becomes $C_f/(k+e)$ and the crystal limit $kC_f/(k+e)$. With a crucible 12 cm wide, a loss velocity of $4.7\times10^{-6}$ cm/s lowers the crystal limit by 5%. Whether an oxide encapsulant holds sulfur loss below this value has to be measured for the melt in question.

Three further approximations can be estimated for this example. Even a generous solid diffusion coefficient of $10^{-9}$ cm²/s gives a diffusion length of 0.01 cm during growth to $3V^*$, against a profile length of 9 cm. The final melt has about one dopant atom per $10^4$ host atoms, which supports the dilute treatment of the densities. Mixing hot and cold solid volumes would introduce an error of about 1.4% for 1000 K of cooling with a linear expansion coefficient of $4.6\times10^{-6}$ K⁻¹; a larger mean coefficient over this range raises the figure in proportion. The numerical output lists these estimates with their inputs.

## Computed values

```
INPUTS (rough or round), S-doped InP
solid, liquid density: 4.80, 5.05 g/cm^3
density ratio r: 0.9505
melt volume: 200 cm^3; melt mass: 1.01 kg
k (per volume): 0.50; kappa = k/r (per mass): 0.5260
feed concentration C_f: 2.00 x 1e18 cm^-3
crystal, crucible diameter: 7.5, 12.0 cm
crystal cross-section: 44.18 cm^2
growth rate: 1.00 cm/h
MAIN RESULTS
volume scale V*: 400.0 cm^3
length scale V*/A: 9.05 cm
time scale: 9.05 h
melt limit C_f/k: 4.000 x 1e18 cm^-3
initial melt C_L0 = C_f/r: 2.104 x 1e18 cm^-3
V/V*, V (cm^3), length (cm), C_L, C_s (1e18 cm^-3)
0.0      0.0    0.00  2.104  1.052
0.5    200.0    4.53  2.850  1.425
1.0    400.0    9.05  3.303  1.651
2.0    800.0   18.11  3.743  1.872
3.0   1200.0   27.16  3.906  1.953
initial crystal shortfall: 47.40 %
volume to within 5 %: 899.6 cm^3
length to within 5 %: 20.36 cm
atoms to be stored in melt: 3.792e+20
same as sulfur mass for preloading: 20.19 mg
limit for liquid feed, same number per liquid volume: 3.802 x 1e18 cm^-3
BATCH COMPARISON, 80 % of the charge frozen
grown volume: 168.3 cm^3
batch crystal C_s: 2.256 x 1e18 cm^-3
replenished crystal C_s: 1.378 x 1e18 cm^-3
NEGLECTED EFFECTS (rough inputs)
layer thickness: 0.020 cm; liquid D: 5.0e-05 cm^2/s
k_eff with diffusion layer: 0.5249
V* with k_eff: 381.0 cm^3
melt limit with k_eff: 3.810 x 1e18 cm^-3
assumed renewal time of half the melt: 600 s
exchanged volume per grown volume: 13.58
largest transient error from mixing: 0.87 %
final outer/inner melt ratio: 0.9690
1 % feed shortage, change of C_s at 3 V*: 0.97 %
melt volume lost by then: 11.41 cm^3
loss velocity lowering crystal limit by 5 %: 4.69e-06 cm/s
assumed solid D: 1.0e-09 cm^2/s
solid diffusion length in 3 time scales: 0.0099 cm
assumed expansion: 4.6e-06 1/K; cooling: 1000 K
volume contraction on cooling: 1.38 %
dopant per host atom in final melt: 9.59e-05
```
